# A size-consistent metric for solid-state elastic bands

Let a periodic crystal have lattice vectors as the rows of a matrix $h$, and let $h_0$ be a fixed reference cell with volume $\Omega$ and $N$ atoms. A row vector $X$ of the reference crystal is carried by a homogeneous deformation $F$ to $XF^T$, so that $h=h_0F^T$. The polar decomposition $F=RU$ separates a rotation $R$ from a symmetric stretch $U$. Since $XF^T=XUR^T$, all lengths are those of $XU$. The energy does not depend on $R$, which is dropped, and the strain is
$$\varepsilon=U-1,\qquad \varepsilon=\varepsilon^T .$$
An atom with fractional coordinates $s_i$ (a row vector) is described by
$$q_i=s_ih_0 ,$$
its position with the homogeneous strain removed; its actual position, up to the rotation, is $x_i=q_iU$. A uniform translation of all $q_i$ has no physical meaning and is removed. A change of $q$ at fixed $\varepsilon$ is a shuffle of atoms inside the cell, and a change of $\varepsilon$ at fixed $q$ is a homogeneous change of the cell's shape and volume. At pressure $P$ the function to be explored is the enthalpy
$$H(q,\varepsilon)=E(q,\varepsilon)+P\,\Omega(\varepsilon),$$
where $\Omega(\varepsilon)$ is the volume of the strained cell.

An elastic band is a chain of images between two minima of $H$. It needs distances, angles and projections, hence a metric on the joint space of $q$ and $\varepsilon$. The first is a length and the second a pure number, so a length $J$ must join them:
$$dS^2=\sum_i|dq_i|^2+J^2\,d\varepsilon\!:\!d\varepsilon,\qquad \varepsilon\!:\!\varepsilon=\sum_{ab}\varepsilon_{ab}^2 .$$
Each off-diagonal strain is counted twice, which makes the sum independent of the orientation of the axes. $J$ is held constant along the path. The strain, and with it the metric, refers to the chosen $h_0$.

The same crystal can be described by a larger cell $Sh_0$, where $S$ is an integer matrix with $|\det S|=M$. The deformed supercell is $Sh=(Sh_0)F^T$. It has the same $F$, hence the same $\varepsilon$, even when $S$ is skew. Each shuffle $dq_i$ now occurs $M$ times. For a replicated path, therefore,
$$\sum|dq|^2\to M\sum|dq|^2,\qquad d\varepsilon\!:\!d\varepsilon\to d\varepsilon\!:\!d\varepsilon .$$
The two parts of $dS^2$ keep their ratio if $J^2$ also grows by $M$:
$$J(MN,M\Omega)=\sqrt M\,J(N,\Omega).$$
Then $dS\to\sqrt M\,dS$. The path length does change on replication; what stays fixed is every ratio of lengths and every angle.

Suppose that $J$ is built from $N$ and $\Omega$ alone. Because it is a length, $J=\Omega^{1/3}g(N)$ with a dimensionless $g$. The condition becomes
$$M^{1/3}\Omega^{1/3}g(MN)=M^{1/2}\Omega^{1/3}g(N)\quad\Rightarrow\quad g(MN)=M^{1/6}g(N).$$
Setting $N=1$ gives $g(M)=g(1)M^{1/6}$, and with $c=g(1)$
$$J=c\,\Omega^{1/3}N^{1/6}=c\,\sqrt N\left(\frac{\Omega}{N}\right)^{1/3}.$$
The last form shows the content: $\sqrt N$ times a length that belongs to the material and not to the cell. Replication says nothing about $c$, and another intensive length, such as a neighbour distance, would serve equally well. Below, $c=1$ by convention.

Two other metrics fail the condition. If the strain is measured by the change of the cell vectors themselves, its squared part is $\|h_0\varepsilon\|^2$. In an $m\times m\times m$ supercell, with $M=m^3$, every row is $m$ times longer and this part grows as $m^2=M^{2/3}$, slower than the atomic part. If it is measured by the full Cartesian displacements of the atoms, the homogeneous part is $\sum_i|X_i\varepsilon|^2$, with $X_i$ taken from the centre of the cell. There are $M$ times as many atoms, and for large cells their mean squared distance from the centre grows as $M^{2/3}$, so this part grows as $M^{5/3}$, faster than the atomic part. To compare these choices with the metric above, divide the supercell's strain scale by $\sqrt M$. The effective $J$ per original cell then varies as
$$J_{\rm eff}\propto M^{1/3-1/2}=M^{-1/6}\quad\text{(cell vectors)},\qquad J_{\rm eff}\propto M^{5/6-1/2}=M^{1/3}\quad\text{(Cartesian)}.$$
In a large supercell the first makes strain nearly free of length, and the second makes it dominate.

To see what this does to a path, write $y=J\varepsilon$, so that the metric is Euclidean in $(q,y)$. By the chain rule the gradient is
$$g=\left(\frac{\partial H}{\partial q},\ \frac1J\frac{\partial H}{\partial\varepsilon}\right).$$
At $\varepsilon=0$, with tensile stress $\sigma$ counted positive, $\partial E/\partial\varepsilon=\Omega\sigma$ and $\partial\Omega/\partial\varepsilon=\Omega\,1$, so the force on $y$ is $-\Omega(\sigma+P\,1)/J$. Steepest descent is $dq/dt=-\partial H/\partial q$ and $dy/dt=-J^{-1}\partial H/\partial\varepsilon$. Dividing the second equation by $J$ gives
$$\frac{dq}{dt}=-\frac{\partial H}{\partial q},\qquad \frac{d\varepsilon}{dt}=-\frac1{J^2}\frac{\partial H}{\partial\varepsilon}.$$
For a replicated configuration $H$ becomes $MH$. The force on each atom is unchanged, $\partial H/\partial\varepsilon$ grows by $M$, and so does $J^2$. Both rates are therefore the same in every supercell. This uses the extensivity of $H$, which a learned potential has if its energy is a sum of local atomic terms. An electronic-structure calculation has it if the wave-vector mesh of the supercell is the folded mesh of the small cell, the other numerical settings are equivalent, and the supercell converges to the replicated electronic state. A supercell may also allow a state of lower symmetry, such as an antiferromagnetic one, that the small cell cannot hold; the energies then no longer scale by $M$.

The same holds for each iteration of the band. Let $T$ denote replication, $T(q,y)=(q\text{ repeated }M\text{ times},\sqrt M\,y)$. It multiplies all scalar products by $M$. The supercell gradient has atomic part $\partial H/\partial q$ repeated $M$ times and strain part $M(\partial H/\partial\varepsilon)/(\sqrt M J)$, so it equals $Tg$. A unit tangent $\tau$ becomes $T\tau/\sqrt M$. The part of the gradient along the path becomes
$$\left(Tg\cdot\frac{T\tau}{\sqrt M}\right)\frac{T\tau}{\sqrt M}=\frac{M(g\cdot\tau)}{M}\,T\tau=T\big[(g\cdot\tau)\tau\big].$$
Let $\ell_\pm$ be the distances from an image to its two neighbours. With an unchanged spring constant $k$, the spring force becomes
$$k\sqrt M(\ell_+-\ell_-)\frac{T\tau}{\sqrt M}=T\big[k(\ell_+-\ell_-)\tau\big].$$
The climbing force, which reverses the gradient component along $\tau$, is built from the same pieces. The whole band force is $F_{\rm band}\to TF_{\rm band}$, and a step equal to a fixed multiple of the force leads to the replicated image. The norm of the force is larger by $\sqrt M$, so a convergence threshold on the total norm must be scaled by $\sqrt M$ to demand the same quality.

Changing $J$ to $J'$ is a linear change of coordinates $z=Dy$, with $D=J'/J$ on the strain part. A point where all derivatives vanish remains one, and its enthalpy is the same number. The Hessians are related by $\mathcal H_y=D^T\mathcal H_zD$, and by Sylvester's law of inertia such a transformation preserves the number of negative eigenvalues. Minima, saddles and barriers thus do not depend on $J$. The eigenvalues do, and so in general does the descent path, because $J$ sets how fast strain relaxes relative to the atoms. Two limits show the direction. For $J\to0$ the strain relaxes at once, and the path follows $\partial H/\partial\varepsilon=0$ while the atoms move. For $J\to\infty$ the atoms relax at nearly fixed strain, and the path follows $\partial H/\partial q=0$. Both statements need the fast variables to have a stable minimum at fixed slow ones.

In the two-atom cell the transformation from hcp to fcc needs both kinds of motion. (A cell of six layers can hold both stackings with almost no strain, and there a shuffle alone is enough.) The close-packed layers of hcp are stacked ABAB. Let $\delta=(a_1+a_2)/3$ be the partial slip vector, formed from the in-plane lattice vectors. If the third cell vector changes from $c\hat z$ to $c\hat z-\delta$, every second interface slips by one partial and the stacking becomes ABCABC. The second atom keeps its place above the first, at $\delta+c\hat z/2$. Strain alone would have carried it by $-\delta/2$, so $q_2-q_1$ must change by $+\delta/2$. With the mean position fixed, the atoms move by $\mp\delta/4$, and
$$|\Delta q|=\sqrt{2\left(\frac{|\delta|}{4}\right)^2}=\frac{|\delta|}{2\sqrt2}.$$
The shear is $\gamma=|\delta|/c$. To first order it appears as two symmetric entries $\gamma/2$, so $|\varepsilon|\approx\gamma/\sqrt2$.

The atoms interact through a Morse pair energy
$$\phi(r)=D_0\left[e^{-2\alpha(r-r_0)}-2e^{-\alpha(r-r_0)}\right],$$
with the round values $D_0=0.40$ eV, $\alpha=22\ \mathrm{nm}^{-1}$ and $r_0=0.26$ nm, switched smoothly to zero between 0.45 and 0.60 nm; $P=0$. The relaxed hcp crystal, which is the reference cell, has $a=0.2545$ nm, $c=0.4151$ nm and $\Omega=0.02329\ \mathrm{nm}^3$. Hence
$$J=(0.02329)^{1/3}\,2^{1/6}\ \mathrm{nm}=0.3205\ \mathrm{nm}.$$
With $|\delta|=0.1470$ nm the estimates are $|\Delta q|=0.0520$ nm and $|\varepsilon|\approx0.354/\sqrt2=0.250$. The relaxed fcc state gives 0.0520 nm and 0.251. The strain part of the end-to-end distance is $J|\varepsilon|=0.0806$ nm, and its share of the squared distance is
$$\frac{0.0806^2}{0.0806^2+0.0520^2}=0.706 .$$

This share is 0.706 in each supercell examined. With raw cell vectors it falls from 0.761 in the two-atom cell to 0.614 for $2\times2\times2$ and 0.443 for $4\times4\times4$. It also depends on shape: at the same $M=4$ it is 0.741 for $4\times1\times1$ and 0.896 for $1\times1\times4$. With the homogeneous Cartesian part set against the shuffle, it rises from 0.242 to 0.656 and 0.892. This leaves out the cross term between the two parts, which grows only as $M$ and so loses weight in large supercells. Between $8\times8\times8$ and $16\times16\times16$ the Cartesian part grows as $M^{1.669}$, close to the asymptotic $5/3$.

The claim about iterations was tested by running the same 100 band steps in the two-atom cell and in a skew supercell with $M=4$. With the consistent $J$ the strains agree to about $10^{-16}$, which is rounding error, and the path lengths differ by the factor $2=\sqrt4$. With $J=\Omega^{1/3}$, which lacks the factor $N^{1/6}$, the strains differ by up to 0.0035 and the length ratio is 1.72. That value lies between $4^{1/3}=1.59$ for pure strain and 2 for pure shuffle, as expected when the two parts scale differently and the two bands are nearly the same.

The saddle lies 121.4 meV per two-atom cell above hcp, at 45% of the strain and 55% of the shuffle, both measured by projection on the end-to-end change. Climbing bands with $J/2$, $J$ and $2J$ all give this barrier, and for each of the three the descent from the saddle arrives within 1 pm of both end states. The paths differ. Where the strain has reached 25%, the shuffle is 37%, 28% and 19% complete for $J/2$, $J$ and $2J$; at 75% strain it is 80%, 91% and 98%. The order agrees with the rate equations. The smaller $J$ is, the faster the strain relaxes compared with the atoms. At the two strains listed, one on either side of the saddle, the shuffle has accordingly covered less of its way from the saddle to the end state when $J$ is smaller. The strain shares above give a rough idea of which supercells these factors correspond to. If a metric gives the share $s$, its ratio of strain part to atomic part is $s/(1-s)$. Dividing this by the consistent value $0.706/0.294$ and taking the square root gives $J_{\rm eff}/J$. In the $4\times4\times4$ supercell the result is about 0.6 for raw cell vectors and 1.9 for Cartesian displacements, so $J/2$ and $2J$ roughly match these two choices at $M=64$ in the weight they give to the end-to-end strain. The paths themselves were not computed with those two metrics and may differ, because both weight the strain components unequally and the Cartesian one also has the cross term.

The sizes of these differences need care in reading. The band for $J/2$ lies on average 0.27 pm from its own descent path and 3.9 pm from the path for $J$, so by the triangle inequality the two descent paths are at least about 3.7 pm apart somewhere. The numerical output nevertheless lists a largest separation of 0.40 pm for this pair. That figure comes from a coarse sample of points equally spaced in descent time. Such points crowd near the stationary points, where the motion is slow, so the listed separations are lower bounds. For scale, the path for $J$ is 103 pm long.

A saddle at the top of a band need not join the chosen end states directly, and descent from it decides the matter. For a softer, longer-ranged Morse potential ($D_0=0.42$ eV, $\alpha=14\ \mathrm{nm}^{-1}$, $r_0=0.28$ nm) the saddle found from the same starting geometry does not lead to hcp. One side descends to a close-packed structure 34 meV per atom above hcp. The other reaches a structure with 8 nearest neighbours and 14 within 1.3 times the shortest distance, as in bcc, which lies 15 meV per atom below hcp. No choice of $J$ removes this minimum, since stationary points do not depend on $J$; the descents with $J/2$ and with $J$ both reach it. Whether it lies on a route from hcp to fcc was not examined.

Size consistency also leaves the collective character of a replicated path untouched. Since $H\to MH$, the barrier in a $1\times1\times2$ cell is $2\times121.4=242.8$ meV when both slipping interfaces move together. The replicated saddle has two downhill modes there, so it is no longer a first-order saddle. A first-order saddle in which one interface slips alone lies at 132.5 meV. This is the cost of the first slip; the second was not computed. A supercell calculation should therefore start from a band that breaks the replication symmetry if a route of successive single slips is wanted, because in exact arithmetic the iteration shown above preserves that symmetry. In a long run, rounding errors can grow along the second downhill mode until the symmetry is lost, but this is no controlled way to find the other route.

The lengths, the atomic mass and the temperature used here are chosen with cobalt in mind, which is hcp at room temperature and becomes fcc near 700 K. The model's lattice parameter is close to cobalt's, roughly 0.25 nm, but its binding energy of 2.8 eV per atom is far below the real value of roughly 4.4 eV. Magnetism and many-body bonding are absent, and their effect on the barrier is not estimated here. Raising $\alpha$ by 10% at fixed $D_0$ and $r_0$ raises the barrier to 143 meV, by 17%, which indicates how strongly it depends on the potential. The static energy of fcc is 2.8 meV per atom above hcp. Classical harmonic vibrations, sampled in a $2\times2\times2$ cell at 700 K, change this by $-1.1$ meV, and the leading quantum correction to the difference is about $-0.02$ meV. In this estimate, whose convergence with cell size was not tested, the model still favours hcp at that temperature, by about 1.7 meV per atom. Rigid slip is an assumption that fails severely in a real crystal. A patch of 10 nm by 10 nm contains $100/0.0561\approx1780$ atoms per layer. At 0.121 eV for each, the value for the two-atom cell, its barrier would be about 216 eV, against $kT=0.060$ eV. An interface that slips alone costs somewhat more, as the 132.5 meV above shows. Real slip proceeds instead by the motion of partial dislocations, which shift a small part of the interface at a time, and a homogeneous path in a small cell does not give their activation energy.

## Numbers as computed

```
Morse depth 0.40 eV, alpha 22.0 1/nm, r0 0.26 nm
switch from 0.45 nm to cutoff 0.60 nm
hcp a = 0.25454 nm, c = 0.41505 nm, c/a = 1.6306
cell volume = 0.023288 nm^3, atoms = 2
length scale J = 0.32054 nm; skew supercell (M = 4) J = 0.64108 nm
energy hcp = -2.80737 eV/atom
energy fcc - hcp = 2.790 meV/atom
partial slip length = 0.14696 nm
fcc strain xx yy zz yz xz xy = [-0.0116 -0.0039  0.0477 -0.0871 -0.1508 -0.0066]
fcc strain norm = 0.25137, J x norm = 0.08058 nm
fcc shuffle norm = 0.05196 nm
gradient check, relative error = 3.1e-08
strain share of squared distance: consistent J, raw cell, Cartesian
  1x1x1: 0.7063  0.7609  0.2418
  2x2x2: 0.7063  0.6140  0.6563
  4x4x4: 0.7063  0.4430  0.8922
  4x1x1: 0.7063  0.7409  0.6289
  1x1x4: 0.7063  0.8958  0.8467
Cartesian strain part grows as M^1.6689
band after 100 steps, primitive against skew supercell:
  consistent J: strain gap 1.8e-16, atom gap 1.1e-16 nm, length ratio 2.000000
  J = V^(1/3): strain gap 3.5e-03, atom gap 1.1e-03 nm, length ratio 1.722295
saddle by eigenvector following: barrier = 121.385 meV per cell
saddle downhill curvature = -218.42 eV/nm^2
saddle strain progress = 0.4480, shuffle progress = 0.5459
band with 0.5 J: barrier 121.385 meV, shuffle done at 25/50/75% strain 0.3726 0.5888 0.7967
  mean distance from own descent path 0.271 pm, from that of J 3.931 pm, residual 1.7e-04 eV/nm
band with 1.0 J: barrier 121.385 meV, shuffle done at 25/50/75% strain 0.2755 0.6169 0.9087
  mean distance from own descent path 0.320 pm, from that of J 0.320 pm, residual 1.9e-04 eV/nm
band with 2.0 J: barrier 121.385 meV, shuffle done at 25/50/75% strain 0.1938 0.6596 0.9821
  mean distance from own descent path 0.372 pm, from that of J 2.336 pm, residual 2.0e-04 eV/nm
descent path length at J = 0.10271 nm
largest separation from it: 0.396 pm for 0.5 J, 5.046 pm for 2.0 J
replicated saddle in 1x1x2 cell: downhill modes = 2
1x1x2 barrier, both interfaces together = 242.770 meV
1x1x2 barrier, one interface alone = 132.501 meV
temperature = 700 K, kT = 60.32 meV
vibrational free energy fcc - hcp (2x2x2 cell, classical) = -1.085 meV/atom
quantum correction, hcp = 2.985 meV/atom, fcc - hcp = -0.0194 meV/atom (mass 58.93 u)
barrier with alpha raised 10% = 142.587 meV per cell
rigid slip of a 10 nm x 10 nm patch = 216.3 eV (area per atom 0.05611 nm^2)
softer Morse (depth 0.42 eV, alpha 14.0 1/nm, r0 0.28 nm), descent ends:
  0.5 J: 33.671 meV/atom above hcp, neighbours within 1.08 and 1.30 of shortest: 12, 12
  0.5 J: -15.400 meV/atom above hcp, neighbours within 1.08 and 1.30 of shortest: 8, 14
  1.0 J: -15.400 meV/atom above hcp, neighbours within 1.08 and 1.30 of shortest: 8, 14
  1.0 J: 33.671 meV/atom above hcp, neighbours within 1.08 and 1.30 of shortest: 12, 12
```
